# Negative Compressibility and Quantum Capacitance of a Hartree-Fock Two-Dimensional Electron Gas

**Q.** Electrons repel one another. How could adding electrons to a two-dimensional gas lower its chemical potential?

**A.** The answer depends on which part of the repulsion is counted in the chemical potential. Take electrons of mass $m$ in a sheet of zero thickness, in a medium of permittivity $\varepsilon$, at zero temperature. There is one parabolic valley, both spins are equally occupied, and the density $n$ is uniform. A rigid positive background neutralises the sheet.

The average (Hartree) repulsion cancels against the background. If a gate supplies the positive charge instead, that repulsion becomes the field energy between gate and sheet, which belongs to the geometric capacitance. I call $\mu$ what remains: kinetic energy plus, in Hartree-Fock theory, exchange. At zero temperature the pressure obeys $dP=n\,d\mu$, so the compressibility $K$ is given by

$$\frac1K=n\frac{dP}{dn}=n^2\frac{d\mu}{dn}.$$

Its sign is the sign of $d\mu/dn$.

**Q.** Then I want the exchange energy derived. Why may you use plane waves?

**A.** They form a self-consistent solution. Filling plane waves, with each spin separate, gives a density matrix that depends only on the difference of two positions. The Fock operator built from it is translation invariant, so plane waves are its eigenfunctions. Each spin fills a disc of radius $k_F$ in wavevector space. Counting two spins,

$$n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n}.$$

The Coulomb interaction in the plane has the Fourier transform $V(q)=e^2/(2\varepsilon q)$. Exchange acts between equal spins and shifts the level at $\mathbf k$ by

$$\Sigma(k)=-\int_{p<k_F}\frac{d^2p}{(2\pi)^2}\,V(|\mathbf k-\mathbf p|).$$

Put the origin of polar coordinates at $\mathbf k$. The area element $q\,dq\,d\alpha$ cancels the $1/q$ in $V$, leaving the length $L(\alpha)$ of the ray inside the disc:

$$\Sigma(k)=-\frac{e^2}{8\pi^2\varepsilon}\int L(\alpha)\,d\alpha.$$

For $k=k_F$, measure $\alpha$ from the inward radius. The ray is then a chord of length $2k_F\cos\alpha$, with $|\alpha|<\pi/2$, and the integral is $4k_F$. Hence

$$\Sigma(k_F)=-\frac{e^2k_F}{2\pi^2\varepsilon}.$$

**Q.** That is one level. The chemical potential is a derivative of the total energy, and exchange energy carries a factor one half for double counting.

**A.** The half disappears on differentiation. The exchange energy per area, with its factor one half and the sum over two spins, is

$$u_x=-\int_{k<k_F}\!\int_{p<k_F}\frac{d^2k\,d^2p}{(2\pi)^4}V(|\mathbf k-\mathbf p|).$$

Enlarge both discs by a thin ring of area $\delta S$. The ring can enter through $\mathbf k$ or through $\mathbf p$, with equal contributions:

$$\delta u_x=2\frac{\delta S}{(2\pi)^2}\Sigma(k_F)=\Sigma(k_F)\,\delta n,$$

because $\delta n=2\,\delta S/(2\pi)^2$. The same ring adds kinetic energy $(\hbar^2k_F^2/2m)\,\delta n$. Therefore

$$\mu=\frac{\hbar^2k_F^2}{2m}-\frac{e^2k_F}{2\pi^2\varepsilon}.$$

The energies per electron follow by integrating each term over density from zero and dividing by $n$. The kinetic term of $\mu$ is proportional to $n$, which gives a factor $1/2$; the exchange term is proportional to $n^{1/2}$, which gives $2/3$:

$$\frac{u}{n}=\frac{\hbar^2k_F^2}{4m}-\frac{e^2k_F}{3\pi^2\varepsilon}.$$

**Q.** Both terms of $\mu$ grow in magnitude with density. Which one wins in the derivative?

**A.** From $k_F^2=2\pi n$ we have $dk_F/dn=\pi/k_F$, so

$$\frac{d\mu}{dn}=\left(\frac{\hbar^2k_F}{m}-\frac{e^2}{2\pi^2\varepsilon}\right)\frac{\pi}{k_F}
=\frac{\pi\hbar^2}{m}-\frac{e^2}{2\pi\varepsilon k_F}.$$

The kinetic part is constant, while the exchange part grows as the density falls. To compare them, define

$$a^*=\frac{4\pi\varepsilon\hbar^2}{me^2},\qquad n=\frac1{\pi r_s^2a^{*2}},\qquad k_F=\frac{\sqrt2}{r_sa^*}.$$

The ratio of the exchange magnitude to the kinetic part is

$$\frac{e^2}{2\pi\varepsilon k_F}\,\frac{m}{\pi\hbar^2}
=\frac{1}{2\pi^2k_F}\,\frac{4\pi}{a^*}
=\frac{2}{\pi k_Fa^*}
=\frac{\sqrt2\,r_s}{\pi}.$$

Thus

$$\boxed{\frac{d\mu}{dn}=\frac{\pi\hbar^2}{m}\left(1-\frac{\sqrt2\,r_s}{\pi}\right)}$$

and the compressibility is negative for $r_s>\pi/\sqrt2\approx2.221$. As a test, the kinetic energy plus half the exchange shift was summed numerically over the occupied states, and the zero of the second derivative with respect to density was located. It lies at $r_s=2.22143$, against $\pi/\sqrt2=2.22144$.

At high density, $r_s\to0$, the free-electron value returns. At low density each added electron enlarges the Fermi disc, and the exchange lowering of the edge level outweighs the rise in kinetic energy.

**Q.** I thought quantum capacitance was $e^2$ times the density of states. A density of states cannot be negative.

**A.** That identification holds for levels that stay put while they are filled. Here the levels move. The thermodynamic definition, per unit area, is $C_q=e^2\,dn/d\mu$.

The two effects can be separated. Smooth $V$ at small $q$ for the moment, so that each integral below exists. Let $\phi$ be the angle between $\mathbf k$ and a point on the Fermi circle. Since $\nabla_{\mathbf k}V=-\nabla_{\mathbf p}V$, the gradient of $\Sigma$ becomes an integral over the edge of the disc. At $k=k_F$ its radial component is

$$\frac{\partial\Sigma}{\partial k}=\frac{k_F}{4\pi^2}\oint V\cos\phi\,d\phi .$$

Moving the edge at fixed $k$ adds a ring of occupied states:

$$\frac{\partial\Sigma}{\partial k_F}=-\frac{k_F}{4\pi^2}\oint V\,d\phi .$$

For the bare interaction $V=e^2/(4\varepsilon k_F\sin(\phi/2))$, and both integrals diverge logarithmically at $\phi=0$. Their sum does not, because $1-\cos\phi=2\sin^2(\phi/2)$:

$$-\frac{k_F}{4\pi^2}\oint V(1-\cos\phi)\,d\phi
=-\frac{e^2}{8\pi^2\varepsilon}\int_0^{2\pi}\sin\frac{\phi}{2}\,d\phi
=-\frac{e^2}{2\pi^2\varepsilon}.$$

This equals $d\Sigma(k_F)/dk_F$ from the chord calculation.

The divergence is real within Hartree-Fock. At $k=k_F(1-\delta)$ the nearby part of the circle lies at distance $k_F\sqrt{\delta^2+\phi^2}$, so the slope grows as $(e^2/4\pi\varepsilon)\ln(1/\delta)/\pi$. Each factor of ten in $\delta$ should add $\ln10/\pi=0.733$ in units of $e^2/4\pi\varepsilon$; between $\delta=10^{-3}$ and $10^{-4}$ the numerical gain is $0.732$. An infinite slope means a vanishing single-particle density of states at the Fermi edge, yet $dn/d\mu$ does not vanish there. It may be negative, and it diverges only where $d\mu/dn$ passes through zero.

**Q.** A negative capacitor still sounds like something that would discharge itself. What would a capacitance bridge read?

**A.** It reads a capacitance whose inverse is the sum of two energy costs. Let a metal gate lie a distance $d$ from the sheet, with the same permittivity throughout, and let a positive gate voltage $V_g$ attract electrons. Equilibrium requires

$$eV_g=\frac{e^2nd}{\varepsilon}+\mu(n)+\text{constant}.$$

With $C=e\,dn/dV_g$ per area,

$$\frac1C=\frac1e\frac{dV_g}{dn}=\frac d\varepsilon+\frac1{e^2}\frac{d\mu}{dn}
=\frac d\varepsilon+\frac1{C_q}=\frac{d+d_q}{\varepsilon}.$$

Since $\varepsilon\pi\hbar^2/(me^2)=a^*/4$, the quantum length is

$$d_q=\frac{\varepsilon}{e^2}\frac{d\mu}{dn}=\frac{a^*}{4}\left(1-\frac{\sqrt2\,r_s}{\pi}\right).$$

For a distant gate, $k_Fd\gg1$, a negative $C_q$ makes the total capacitance larger than $\varepsilon/d$. The sheet cannot be charged without charging the gate, so $C_q$ is not available as a separate capacitor that could run away. Moving charge sideways within the sheet also costs electrostatic energy; whether the uniform state survives every such rearrangement is not examined here.

**Q.** Bring the gate closer, then. At $d=|d_q|$ your total capacitance becomes infinite.

**A.** The formula has failed before that point, because a near gate also screens exchange. The image charge of an electron lies at distance $2d$ and has opposite sign, so $V(q)$ is multiplied by $F(q)=1-e^{-2qd}$. The attraction of each electron to its own image is independent of density and does not enter $d\mu/dn$.

The combined integral above applies equally to this screened interaction, which stays finite at small $q$. Inserting $F$ and writing $\theta=\phi/2$ multiplies the exchange part of $d\mu/dn$ by

$$\langle F\rangle=\int_0^{\pi/2}F(2k_F\sin\theta)\sin\theta\,d\theta .$$

Because $1-e^{-x}\le x$,

$$\langle F\rangle\le 4k_Fd\int_0^{\pi/2}\sin^2\theta\,d\theta=\pi k_Fd.$$

The exchange part of the quantum length therefore has magnitude

$$\frac{\varepsilon}{e^2}\,\frac{e^2}{2\pi\varepsilon k_F}\langle F\rangle\le\frac d2 ,$$

and the total length is at least $d/2+a^*/4$. For this zero-thickness, unpolarised Hartree-Fock model the total capacitance stays positive and finite at every gate distance. The bound is approached when $k_Fd\ll1$. The interaction is then of contact type, and exchange removes the half of the repulsion that acts between equal spins. The simpler $d_q$ applies when $k_Fd\gg1$.

**Q.** You have also fixed the spins. Would the Hartree-Fock gas not prefer to polarise?

**A.** It would, and this limits the claim. With one spin occupied, the disc radius becomes $\sqrt2\,k_F$. Kinetic energy per electron doubles and exchange energy per electron grows by $\sqrt2$. The two states have equal energy when

$$\frac{\hbar^2k_F^2}{4m}=(\sqrt2-1)\frac{e^2k_F}{3\pi^2\varepsilon}.$$

Using $e^2/\varepsilon=4\pi\hbar^2/(ma^*)$ gives $k_Fa^*=16(\sqrt2-1)/(3\pi)$, so

$$r_s=\frac{\sqrt2}{k_Fa^*}=\frac{3\pi(\sqrt2+1)}{8\sqrt2}\approx2.011 .$$

This lies below $2.221$. For the polarised gas the kinetic part of $d\mu/dn$ doubles and the exchange part is multiplied by $\sqrt2$:

$$\left(\frac{d\mu}{dn}\right)_{\rm pol}=\frac{2\pi\hbar^2}{m}\left(1-\frac{r_s}{\pi}\right).$$

Its sign changes at $r_s=\pi$. Between $2.011$ and $\pi$, the polarised gas thus has lower Hartree-Fock energy than the unpolarised one, and positive compressibility. The result at $\pi/\sqrt2$ concerns a gas held unpolarised and uniform; it does not describe the Hartree-Fock ground state.

**Q.** Then why should anyone care about the unpolarised result?

**A.** Correlation, which Hartree-Fock omits, changes the comparison. I estimate it with the AMGB functional, a published parametrisation for the uniform two-dimensional gas. Take $r_s=3.92$ and the GaAs parameters given below. The polarised state is $0.34$ meV per electron below the unpolarised one in Hartree-Fock, but $0.12$ meV above it once correlation is included. This compares full polarisation with none; partial polarisation and non-uniform states were not examined. With the same functional, the unpolarised sign change moves from $r_s=2.22$ to $2.03$. Correlation lowers the threshold modestly, and at $r_s=3.92$ it makes $d\mu/dn$ more negative.

**Q.** Give me numbers for a device.

**A.** Take a model of a gated GaAs quantum well with chosen, rough inputs: mass $0.067$ of the free-electron mass, relative permittivity $12.9$, $n=2\times10^{10}\ \mathrm{cm^{-2}}$ and $d=100$ nm. The digits below let you follow the arithmetic; they do not express the accuracy of the model, whose corrections to the quantum length reach tenths of a nanometre. The effective Bohr radius is $a^*=10.19$ nm. With $n=2\times10^{-4}\ \mathrm{nm^{-2}}$,

$$r_s=\frac{1}{10.19\sqrt{\pi\times2\times10^{-4}}}\approx3.92 .$$

The Fermi energy is $0.715$ meV. The exchange energy per electron is $-1.679$ meV, and the edge level shifts by $3/2$ of this, so

$$\mu=0.715-\tfrac32(1.679)\approx-1.80\ \mathrm{meV}.$$

The quantum length is

$$d_q=2.547-4.490=-1.943\ \mathrm{nm}.$$

The geometric capacitance is $114.2\ \mathrm{nF/cm^2}$ and $C_q$ is about $-5880\ \mathrm{nF/cm^2}$. The total is

$$C=114.2\times\frac{100}{100-1.943}\approx116.5\ \mathrm{nF/cm^2},$$

an increase of $2.0\%$ over the geometric value. At fixed mass and permittivity the sign changes at $6.2\times10^{10}\ \mathrm{cm^{-2}}$. At $10^{11}\ \mathrm{cm^{-2}}$ the quantum length is $+0.54$ nm; at $10^{10}\ \mathrm{cm^{-2}}$ it is $-3.80$ nm.

**Q.** A real well is not a sheet. Two nanometres could easily be an error in where you put the electrons.

**A.** It could. Let $d$ be measured to the centre of the charge, and let $S(z)$ be the fraction of electrons beyond position $z$, seen from the gate. With no field behind the well, the field at $z$ is proportional to $S(z)$. The field energy then contains $\int S^2dz$, where a sheet at the charge centre would give $\int S\,dz$. The geometric length is shorter by $\int S(1-S)\,dz$. For the lowest state of an infinite well $10$ nm wide this is $1.03$ nm, about half of $|d_q|$.

This offset is independent of density while the charge profile stays fixed. A density sweep therefore largely separates it from the changing part of $d_q$: between $10^{11}$ and $2\times10^{10}\ \mathrm{cm^{-2}}$ the Hartree-Fock length falls by $0.54+1.94=2.48$ nm. Correlation, whose contribution goes from $-0.16$ to $-0.80$ nm over this range, raises the expected fall to about $3$ nm. Over the same range the changing gate field distorts the charge profile slightly, which shifts the geometric length by about $0.03$ nm for infinite walls and $0.13$ nm for walls of $0.2$ eV. The sweep alone gives differences. Assigning an absolute sign to $d_q$ also requires the geometric length to be known to better than $|d_q|$, or a trusted value of $d_q$ at one density.

**Q.** And the other idealisations?

**A.** Their estimated changes in $d_q$, at the same density and gate distance, are:

- correlation: $-0.80$ nm;
- weaker exchange in a well of finite thickness, with infinite walls: $+0.47$ nm;
- nonparabolicity, from a rough $1.5$ eV gap and infinite-well confinement: $-0.18$ nm;
- distortion of the well state by the full gate field: $-0.03$ nm, an overestimate for infinite walls because the field falls to zero across the electron charge (a self-consistent Hartree well gives $-0.009$ nm, and $-0.034$ nm for walls of $0.2$ eV);
- gate screening of exchange: $+0.02$ nm;
- a temperature of $0.3$ K, with exchange to first order: $+0.006$ nm.

Added to the Hartree-Fock value of $-1.94$ nm as if they were independent, they give $d_q\approx-2.45$ nm. This is an estimate: the corrections affect one another, and the correlation term was computed for zero thickness. The walls matter too. With a barrier of $0.2$ eV and the same mass throughout, the state spreads into the barrier; the thickness term becomes about $+0.64$ nm, the nonparabolic term about $-0.07$ nm (the in-plane mass rise follows the mean kinetic energy of the state, $0.023$ eV, not the level energy, $0.031$ eV), and the sum about $-2.2$ nm.

**Q.** Is this device anywhere near a real one?

**A.** Its material and dimensions are those of a possible gated GaAs well. The density is deliberately low, about a third of the value at which the Hartree-Fock sign changes. The gate field of $0.0028$ MV/cm is far below GaAs breakdown, roughly $0.4$ MV/cm. For a rough barrier of $0.2$ eV, taken at full height over the whole $100$ nm, the tunnelling exponent is about $119$. Allowing for the confinement energy, the half width of the well and the slope of the barrier in the gate field lowers it to about $99$. Leakage by direct tunnelling is negligible either way. Zero thickness is plainly broken: with infinite walls, the finite width of the well weakens the exchange part of $d_q$ by $0.47$ nm and shortens the geometric length by $1.03$ nm; with the $0.2$ eV barrier these become about $0.64$ nm and $1.45$ nm. Disorder is the less controlled assumption. A rough mobility of $2\times10^5\ \mathrm{cm^2/Vs}$ corresponds to a scattering time $\tau$ with $\hbar/\tau=0.086$ meV, or $12\%$ of the Fermi energy. This serves as an estimate of the level broadening. It is too low if small-angle scattering dominates, because such scattering broadens the levels but hardly reduces the mobility. That ratio is not a correction to $d_q$, which I have not calculated for a disordered gas. The uniform model loses its justification when the density is lowered until broadening and density fluctuations are no longer small. The remaining values are in the numerical output.

## Computed values

```
HF critical rs, numerical: 2.22143
pi/sqrt(2): 2.22144
HF polarisation crossing rs: 2.0111
Polarised HF critical rs: 3.1416
Critical rs with AMGB correlation: 2.0339
Fock edge-slope gain per decade: 0.7321 (eff. a.u.)
Mass ratio: 0.067
Relative permittivity: 12.9
Density: 2.00e+10 cm^-2
Gate-to-centroid distance: 100.0 nm
Well width: 10.0 nm
Temperature: 0.30 K
Effective Bohr radius: 10.189 nm
Effective Hartree: 10.956 meV
Example rs: 3.916
Fermi wavenumber: 0.03545 nm^-1
Critical density: 6.214e+10 cm^-2
Fermi energy: 0.7146 meV
Kinetic energy per electron: 0.3573 meV
Exchange energy per electron: -1.6794 meV
HF chemical potential: -1.8045 meV
Kinetic quantum length: 2.547 nm
Exchange quantum length: -4.490 nm
HF quantum length: -1.943 nm
Quantum capacitance: -5879.9 nF/cm^2
Geometric capacitance: 114.219 nF/cm^2
Total HF capacitance: 116.482 nF/cm^2
Capacitance increase: 1.981 percent
Scan n=2.0e+11 cm^-2: rs=1.238, d_q=1.127 nm
Scan n=1.0e+11 cm^-2: rs=1.751, d_q=0.539 nm
Scan n=5.0e+10 cm^-2: rs=2.476, d_q=-0.292 nm
Scan n=1.0e+10 cm^-2: rs=5.537, d_q=-3.802 nm
Polarised minus unpolarised, HF: -0.3383 meV
Same with correlation: 0.1229 meV
Correlation length change: -0.796 nm
Thickness exchange change: 0.471 nm
Gate-screening change: 0.023 nm
Thermal change: 0.0058 nm
Well-polarisation estimate: -0.0325 nm
Nonparabolicity estimate: -0.177 nm
Quantum length with corrections: -2.449 nm
Geometric thickness offset: -1.033 nm
Gate field: 0.00281 MV/cm
Rough barrier height: 0.20 eV
Tunnelling exponent: 118.6
Rough band gap: 1.50 eV
Infinite-well confinement energy: 0.0561 eV
Rough mobility: 2.0e+05 cm^2/Vs
Disorder broadening: 0.0864 meV
```
